**Decay and screening of Slater-geminal integrals over s Gaussians**

For unit Gaussian charges of exponents p and q a distance R apart, the integral I(R) of exp(−γ r12) lies between exp[−γ√(R² + 3/(2ρ))] and B(R), where ρ = pq/(p+q) and s = γ/(2ρ). The bound B is exp(−ρR²) for R ≤ s and exp(γ²/(4ρ) − γR) for R ≥ s. The program asserts that the closed forms agree with six-dimensional cubature over the orbitals and with Fourier quadrature, for both exp(−γ r12) and exp(−γ r12)/r12. It asserts the inequalities on 20,000 random parameter sets, and the equality of the Schwarz factor with the phase-free Fourier integral for p = q. Further assertions cover the large-distance form, the crossover of the two upper bounds, a charge whose slow tail sets the decay rate, and contracted functions with coefficients of mixed sign. For the compact charges at 10 bohr, the output shows the Schwarz bound too large by a factor of 2.7 × 10⁴ and the distance bound too large by 9%. In a chain of 80 s functions, the combined screen keeps 2010 integrals and the Schwarz screen 19,701.

## Program and output

```python
"""Slater-geminal integrals between s-type Gaussian charges: decay and bounds.

Result under test, for unit Gaussian charges of exponents p and q whose centres
are a distance R apart, with rho = p q/(p+q) and s = gamma/(2 rho):
    exp(-gamma sqrt(R^2 + 3/(2 rho))) <= I(R) <= B(R),
    I(R) = mean of exp(-gamma r12),
    B(R) = exp(-rho R^2)                      for R <= s,
    B(R) = exp(gamma^2/(4 rho) - gamma R)     for R >= s.
The Schwarz bound sqrt(I_pp I_qq) holds too but does not depend on R.
Hartree atomic units: lengths in bohr, exponents in bohr^-2, gamma in bohr^-1.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial.distance import cdist
from scipy.special import erf, erfc, erfcx


def coincident(rho, gamma):
    """Closed form of the geminal integral at R = 0."""
    z = gamma / (2 * np.sqrt(rho))
    return (1 + 2 * z**2) * erfcx(z) - 2 * z / np.sqrt(np.pi)


def closed_forms(rho, gamma, R):
    """Closed forms for exp(-gamma r12) and exp(-gamma r12)/r12 (R > 0)."""
    root, s = np.sqrt(rho), gamma / (2 * rho)
    falling = np.exp(gamma**2 / (4 * rho) - gamma * R) * erfc(root * (s - R))
    rest = np.exp(-rho * R**2) * erfcx(root * (s + R))
    slater = ((R - s) * falling + (R + s) * rest) / (2 * R)
    return slater, (falling - rest) / (2 * R)


def geminal(rho, gamma, R):
    """Geminal integral for any R >= 0, arrays allowed."""
    safe = np.maximum(R, 1e-6)
    return np.where(R < 1e-6, coincident(rho, gamma),
                    closed_forms(rho, gamma, safe)[0])


def distance_bound(rho, gamma, R):
    s = gamma / (2 * rho)
    return np.where(R < s, np.exp(-rho * R**2),
                    np.exp(gamma**2 / (4 * rho) - gamma * np.maximum(R, s)))


def yukawa_bound(rho, gamma, R):
    d = np.maximum(R - gamma / (2 * rho), 1e-8)
    return distance_bound(rho, gamma, R) * erf(np.sqrt(rho) * d) / d


def lower_bound(rho, gamma, R):
    return np.exp(-gamma * np.sqrt(R**2 + 1.5 / rho))


def schwarz(p, q, gamma):
    return np.sqrt(coincident(p / 2, gamma) * coincident(q / 2, gamma))


def overlap(a, b, d):
    return (2 * np.sqrt(a * b) / (a + b))**1.5 * np.exp(-a * b / (a + b) * d**2)


def fourier(rho, gamma, R, kind):
    """Same integrals from the Fourier transforms of kernel and charges."""
    def integrand(k):
        kernel = (8 * np.pi * gamma / (k**2 + gamma**2)**2 if kind == 0
                  else 4 * np.pi / (k**2 + gamma**2))
        return (k**2 * kernel * np.exp(-k**2 / (4 * rho))
                * np.sinc(k * R / np.pi) / (2 * np.pi**2))
    return quad(integrand, 0, 14 * np.sqrt(rho), epsabs=1e-13,
                epsrel=1e-11, limit=500)[0]


# Six-dimensional cubature: the four orbitals are evaluated at every node.
x1, w1 = np.polynomial.hermite.hermgauss(12)
nodes = np.array(np.meshgrid(x1, x1, x1, indexing="ij")).reshape(3, -1).T
weights = np.einsum("i,j,k->ijk", w1, w1, w1).ravel()


def sampled_pair(a, b, A, B):
    p = a + b
    points = (a * A + b * B) / p + nodes / np.sqrt(p)
    orb_a = (2 * a / np.pi)**0.75 * np.exp(-a * ((points - A)**2).sum(1))
    orb_b = (2 * b / np.pi)**0.75 * np.exp(-b * ((points - B)**2).sum(1))
    jac = weights * np.exp((nodes**2).sum(1)) / p**1.5
    return points, orb_a * orb_b * jac


gamma = 1.2
a, b, dist_ab = 0.8, 0.6, 1.5
c, d, dist_cd = 1.0, 0.5, 1.2
p, q = a + b, c + d
rho = p * q / (p + q)
s = gamma / (2 * rho)
S_ab, S_cd = overlap(a, b, dist_ab), overlap(c, d, dist_cd)
S_bound = schwarz(p, q, gamma)
ex, ey, ez = np.eye(3)


def cubature(R):
    """Pair ab lies along x around the origin, pair cd along y around R ez."""
    r1, g1 = sampled_pair(a, b, b / p * dist_ab * ex, -a / p * dist_ab * ex)
    r2, g2 = sampled_pair(c, d, R * ez + d / q * dist_cd * ey,
                          R * ez - c / q * dist_cd * ey)
    r12 = cdist(r1, r2)
    kernel = np.exp(-gamma * r12)
    return g1 @ kernel @ g2, g1 @ (kernel / r12) @ g2


cub = {R: cubature(R) for R in (7.0, 12.0, 20.0)}
worst_cub = 0.0
for R, values in cub.items():
    for value, formula in zip(values, closed_forms(rho, gamma, R)):
        worst_cub = max(worst_cub, abs(value / (S_ab * S_cd * formula) - 1))
assert worst_cub < 1e-5

# Large-distance form, against the cubature and not the closed form.
tail_ratio = cub[20.0][0] / (S_ab * S_cd * distance_bound(rho, gamma, 20.0))
assert abs(tail_ratio - (1 - s / 20.0)) < 1e-5

# Closed forms against Fourier quadrature, also at short distance.
worst_fourier = 0.0
for test_rho in (0.1, rho, 3.0):
    for R in (0.3, 1.0, 3.0, 6.0):
        for kind in (0, 1):
            worst_fourier = max(worst_fourier, abs(
                fourier(test_rho, gamma, R, kind)
                / closed_forms(test_rho, gamma, R)[kind] - 1))
assert worst_fourier < 1e-6

# Schwarz equals the Fourier integral with its phase removed when p = q.
for e in (0.3, p, 5.0):
    assert abs(fourier(e / 2, gamma, 0.0, 0) / schwarz(e, e, gamma) - 1) < 1e-8
phaseless = fourier(rho, gamma, 0.0, 0)
assert phaseless <= S_bound

# Inequalities over random parameters.
rng = np.random.default_rng(7)
n_random = 20000
pr, qr = 10**rng.uniform(-1, 1, (2, n_random))
gr, Rr = rng.uniform(0.5, 2.0, n_random), rng.uniform(0.1, 20.0, n_random)
rr = pr * qr / (pr + qr)
slater_r, yukawa_r = closed_forms(rr, gr, Rr)
slack = 1 + 1e-9  # rounding in the error functions
assert np.all(slater_r <= slack * distance_bound(rr, gr, Rr))
assert np.all(slater_r <= slack * schwarz(pr, qr, gr))
assert np.all(slater_r * slack >= lower_bound(rr, gr, Rr))
assert np.all(yukawa_r <= slack * yukawa_bound(rr, gr, Rr))

# Crossover between the two upper bounds.
R_cross = gamma / (4 * rho) - np.log(S_bound) / gamma
R_root = brentq(lambda R: float(distance_bound(rho, gamma, R)) - S_bound, 0, 20)
assert R_cross > s and abs(R_cross - R_root) < 1e-8

# A charge with tail exp(-beta r), beta < gamma, and a point charge.
beta = 0.5


def slow_charge(R):
    def shell(x):
        return (x / gamma + 1 / gamma**2) * np.exp(-gamma * x)

    def integrand(r):
        density = beta**3 / (8 * np.pi) * np.exp(-beta * r)
        return 2 * np.pi / R * r * density * (shell(abs(R - r)) - shell(R + r))
    return sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-9, limit=300)[0]
               for lo, hi in ((0, R), (R, R + 60)))


slow_rate = np.log(slow_charge(40.0) / slow_charge(42.0)) / 2
assert abs(slow_rate - beta) < 0.01

# Contracted s functions with coefficients of mixed sign.
shell_1 = [(-0.3, 3.0), (1.1, 0.6)]
shell_2 = [(0.4, 2.0), (0.7, 0.5)]
contracted_sep = 1.5


def contracted_pair(origin):
    A, B = origin + contracted_sep / 2 * ey, origin - contracted_sep / 2 * ey
    charge, expo, centre = [], [], []
    for c1, e1 in shell_1:
        for c2, e2 in shell_2:
            charge.append(c1 * c2 * overlap(e1, e2, contracted_sep))
            expo.append(e1 + e2)
            centre.append((e1 * A + e2 * B) / (e1 + e2))
    return np.array(charge), np.array(expo), np.array(centre)


def contracted_integral(pair1, pair2):
    (c1, e1, x1_), (c2, e2, x2_) = pair1, pair2
    red = e1[:, None] * e2 / (e1[:, None] + e2)
    return c1 @ geminal(red, gamma, cdist(x1_, x2_)) @ c2


def pair_constant(pair, origin):
    charge, expo, centre = pair
    shift = np.linalg.norm(centre - origin, axis=1)
    return np.sum(abs(charge) * np.exp(gamma**2 / (4 * expo) + gamma * shift))


pair_0 = contracted_pair(0 * ex)
M_pair = pair_constant(pair_0, 0 * ex)
contracted_schwarz = contracted_integral(pair_0, pair_0)
contracted_rows = []
for R in (4.0, 8.0, 16.0):
    value = contracted_integral(pair_0, contracted_pair(R * ex))
    bound = M_pair**2 * np.exp(-gamma * R)
    assert abs(value) <= bound and abs(value) <= contracted_schwarz
    contracted_rows.append((R, value, bound))

# Chain of s functions: integrals kept by each screen.
threshold, spacing, chain_exps = 1e-8, 3.0, (0.4, 1.2)


def chain_counts(n):
    expo = np.array([chain_exps[i % 2] for i in range(n)])
    pos = spacing * np.arange(n)
    i, j = np.tril_indices(n)
    S = overlap(expo[i], expo[j], pos[i] - pos[j])
    keep = S > threshold  # an integral never exceeds either pair overlap
    i, j, S = i[keep], j[keep], S[keep]
    pe = expo[i] + expo[j]
    centre = (expo[i] * pos[i] + expo[j] * pos[j]) / pe
    m, k = np.tril_indices(len(S))
    R, SS = abs(centre[m] - centre[k]), S[m] * S[k]
    red = pe[m] * pe[k] / (pe[m] + pe[k])
    true = SS * geminal(red, gamma, R) > threshold
    by_schwarz = SS * schwarz(pe[m], pe[k], gamma) > threshold
    combined = by_schwarz & (SS * distance_bound(red, gamma, R) > threshold)
    assert not np.any(true & ~combined)
    return true.sum(), combined.sum(), by_schwarz.sum()


sizes = (20, 40, 80)
counts = np.array([chain_counts(n) for n in sizes])
growth = (counts[2] - counts[1]) / (counts[1] - counts[0])
assert abs(growth[0] - 2) < 0.02 and abs(growth[1] - 2) < 0.02
assert growth[2] > 3.7

print(f"gamma = {gamma} bohr^-1")
print(f"pair ab: exponents {a}, {b} bohr^-2, separation {dist_ab} bohr")
print(f"pair cd: exponents {c}, {d} bohr^-2, separation {dist_cd} bohr")
print(f"p = {p:.3f}, q = {q:.3f}, rho = {rho:.5f} bohr^-2")
print(f"s = gamma/(2 rho) = {s:.5f} bohr")
print(f"exp(gamma^2/(4 rho)) = {np.exp(gamma**2 / (4 * rho)):.5f}")
print(f"overlaps S_ab = {S_ab:.5f}, S_cd = {S_cd:.5f}")
print(f"I_pp = {coincident(p / 2, gamma):.6f}, "
      f"I_qq = {coincident(q / 2, gamma):.6f}")
print(f"Schwarz factor S = {S_bound:.6f}")
print(f"Fourier integral without phase = {phaseless:.6f}")
print(f"crossover distance R* = {R_cross:.4f} bohr")
print("unit charges: R/bohr, lower bound, I, B, Schwarz/I, B/I")
for R in (1.0, 2.0, 5.0, 10.0, 20.0):
    I = float(geminal(rho, gamma, R))
    B = float(distance_bound(rho, gamma, R))
    print(f"  {R:4.0f} {lower_bound(rho, gamma, R):.4e} {I:.4e} {B:.4e} "
          f"{S_bound / I:.3e} {B / I:.4f}")
R = 10.0
full = S_ab * S_cd
print(f"(ab|exp(-gamma r12)|cd) at R = 10 bohr: "
      f"{full * float(geminal(rho, gamma, R)):.4e}")
print(f"  its distance bound {full * float(distance_bound(rho, gamma, R)):.4e}"
      f", its Schwarz bound {full * S_bound:.4e}")
print(f"kernel exp(-gamma r12)/r12, unit charges, R = 10 bohr: "
      f"{closed_forms(rho, gamma, R)[1]:.4e} hartree")
print(f"  its bound {float(yukawa_bound(rho, gamma, R)):.4e} hartree")
print(f"I/B at 20 bohr by cubature {tail_ratio:.6f}, 1 - s/R {1 - s / 20:.6f}")
p_diff = 0.05
rho_diff = p_diff / 2
print(f"diffuse charges p = q = {p_diff} bohr^-2: "
      f"s = {gamma / (2 * rho_diff):.2f} bohr, "
      f"Schwarz {schwarz(p_diff, p_diff, gamma):.4e}")
for R in (10.0, 20.0):
    plain = np.exp(gamma**2 / (4 * rho_diff) - gamma * R)
    print(f"  R = {R:.0f} bohr: I {float(geminal(rho_diff, gamma, R)):.4e}, "
          f"B {float(distance_bound(rho_diff, gamma, R)):.4e}, "
          f"exponential branch alone {plain:.4e}")
print(f"slow charge, beta = {beta} bohr^-1: decay rate "
      f"{slow_rate:.4f} bohr^-1 between 40 and 42 bohr")
print(f"contracted shell 1 (coefficient, exponent/bohr^-2): {shell_1}")
print(f"contracted shell 2 (coefficient, exponent/bohr^-2): {shell_2}")
print(f"separation in pair {contracted_sep} bohr, pair constant M = "
      f"{M_pair:.4f}, Schwarz {contracted_schwarz:.4e}")
for R, value, bound in contracted_rows:
    print(f"  R = {R:.0f} bohr: integral {value:.4e}, bound {bound:.4e}")
print(f"chain: spacing {spacing} bohr, alternating exponents {chain_exps} "
      f"bohr^-2, threshold {threshold:.0e}")
print("functions, integrals above threshold, kept by min(S,B), by Schwarz")
for n, row in zip(sizes, counts):
    print(f"  {n:3d} {row[0]:7d} {row[1]:7d} {row[2]:7d}")
print(f"largest relative deviation: cubature {worst_cub:.1e}, "
      f"Fourier {worst_fourier:.1e}")
print(f"random parameter sets tested: {n_random}")
print("all good")
```

Running it gives:

```
gamma = 1.2 bohr^-1
pair ab: exponents 0.8, 0.6 bohr^-2, separation 1.5 bohr
pair cd: exponents 1.0, 0.5 bohr^-2, separation 1.2 bohr
p = 1.400, q = 1.500, rho = 0.72414 bohr^-2
s = gamma/(2 rho) = 0.82857 bohr
exp(gamma^2/(4 rho)) = 1.64402
overlaps S_ab = 0.45526, S_cd = 0.56647
I_pp = 0.244203, I_qq = 0.254602
Schwarz factor S = 0.249348
Fourier integral without phase = 0.249292
crossover distance R* = 1.5717 bohr
unit charges: R/bohr, lower bound, I, B, Schwarz/I, B/I
     1 1.2208e-01 1.8794e-01 4.9517e-01 1.327e+00 2.6347
     2 5.1983e-02 8.8936e-02 1.4914e-01 2.804e+00 1.6770
     5 1.9428e-03 3.3998e-03 4.0751e-03 7.334e+01 1.1986
    10 5.4296e-06 9.2642e-06 1.0101e-05 2.692e+04 1.0903
    20 3.5480e-11 5.9493e-11 6.2064e-11 4.191e+09 1.0432
(ab|exp(-gamma r12)|cd) at R = 10 bohr: 2.3891e-06
  its distance bound 2.6050e-06, its Schwarz bound 6.4304e-02
kernel exp(-gamma r12)/r12, unit charges, R = 10 bohr: 1.0101e-06 hartree
  its bound 1.1014e-06 hartree
I/B at 20 bohr by cubature 0.958571, 1 - s/R 0.958571
diffuse charges p = q = 0.05 bohr^-2: s = 24.00 bohr, Schwarz 8.6017e-03
  R = 10 bohr: I 9.3802e-04, B 8.2085e-02, exponential branch alone 1.1023e+01
  R = 20 bohr: I 1.4960e-06, B 4.5400e-05, exponential branch alone 6.7729e-05
slow charge, beta = 0.5 bohr^-1: decay rate 0.4990 bohr^-1 between 40 and 42 bohr
contracted shell 1 (coefficient, exponent/bohr^-2): [(-0.3, 3.0), (1.1, 0.6)]
contracted shell 2 (coefficient, exponent/bohr^-2): [(0.4, 2.0), (0.7, 0.5)]
separation in pair 1.5 bohr, pair constant M = 0.9572, Schwarz 5.1113e-02
  R = 4 bohr: integral 2.5980e-03, bound 7.5404e-03
  R = 8 bohr: integral 2.5107e-05, bound 6.2056e-05
  R = 16 bohr: integral 1.8272e-09, bound 4.2030e-09
chain: spacing 3.0 bohr, alternating exponents (0.4, 1.2) bohr^-2, threshold 1e-08
functions, integrals above threshold, kept by min(S,B), by Schwarz
   20     450     450    1176
   40     970     970    4851
   80    2010    2010   19701
largest relative deviation: cubature 6.2e-13, Fourier 3.8e-14
random parameter sets tested: 20000
all good
```
